# Auger integrals by radial root summation, checked against narrowing Gaussian broadening: verification in Python

```python
"""Auger coefficient C in R = C n^2 p for two electrons and one hole.
Claim: C = (pi/4) <W delta(mismatch)>, and the delta function may be removed
by summing every positive root of the hole radial momentum, each divided by
the absolute slope of the energy mismatch. Gaussian broadening has the same
limit. Hartree units inside; mc, mv: electron and hole masses; gap: band gap;
temp: thermal energy; k1, k2: electron momenta; kv: empty valence state.
W bounds the direct and exchange Coulomb strength for overlaps at most one.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ndtri, expit
from scipy.stats import qmc

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
HARTREE_J = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
TO_CM6_S = (100 * BOHR)**6 * HARTREE_J / const.hbar
PER_CM3 = (100 * BOHR)**3
PER_NM = 1e-9 / BOHR
WIDTH = 1.2


def uniform_points(dimension, power, seed):
    points = qmc.Sobol(dimension, seed=seed).random_base2(power)
    return np.clip(points, 1e-12, 1 - 1e-12)


def normal_points(power, seed):
    return ndtri(uniform_points(6, power, seed))


def threshold_velocity(mc, mv, gap):
    return np.sqrt(2 * mc * gap / ((2 * mc + mv) * (mc + mv)))


def electron_samples(mc, mv, gap, temp, power, seed):
    """Electron pairs near threshold, hole direction fixed along z."""
    xi = normal_points(power, seed)
    centre = np.zeros(6)
    centre[[2, 5]] = -threshold_velocity(mc, mv, gap) * np.sqrt(mc / temp)
    z = centre + WIDTH * xi
    weight = WIDTH**6 * np.exp(0.5 * np.sum(xi**2 - z**2, axis=1))
    k = z * np.sqrt(mc * temp)
    return k[:, :3], k[:, 3:], weight


def regular_samples(mc, mv, gap, temp, power, seed):
    """Electron pairs for constant strength, with tangencies made harmless.
    In thermal units the pair has a sum vector (z part s, squared transverse
    part p) and a squared difference q. The slope (unequal masses) or the
    root (equal masses) is drawn uniformly and fixes q; the change of
    variable supplies the factor that cancels the inverse slope.
    """
    u = uniform_points(3, power, seed)
    s = ndtri(u[:, 0])
    p = -2 * np.log(u[:, 1])
    a = 0.5 / mv - 0.5 / mc
    b = np.sqrt(2 * temp / mc) * s
    if a == 0:
        reach = 8 * np.sqrt(mv * temp)
        q = s**2 + p - 2 * (gap + b * reach * u[:, 2]) / temp
        jacobian = reach * 2 * np.abs(b) / temp
    else:
        disc_zero = b**2 - 4 * a * gap + 2 * a * temp * (s**2 + p)
        disc_far = disc_zero - 2 * a * temp * 40.0
        low = np.sqrt(np.maximum(np.minimum(disc_zero, disc_far), 0))
        high = np.sqrt(np.maximum(np.maximum(disc_zero, disc_far), 0))
        slope = low + (high - low) * u[:, 2]
        q = (disc_zero - slope**2) / (2 * a * temp)
        jacobian = (high - low) * slope / (abs(a) * temp)
    q = np.maximum(q, 0)
    weight = jacobian * np.sqrt(q / (2 * np.pi)) * np.exp(-q / 2)
    total = np.column_stack([np.sqrt(p), np.zeros_like(p), s])
    difference = np.column_stack([np.sqrt(q), np.zeros_like(q),
                                  np.zeros_like(q)])
    scale = np.sqrt(mc * temp / 2)
    return (total + difference) * scale, (total - difference) * scale, weight


def mismatch(k1, k2, kv, mc, mv, gap):
    final = k1 + k2 - kv
    return (gap + np.sum(k1**2 + k2**2 - final**2, axis=-1) / (2 * mc)
            + np.sum(kv**2, axis=-1) / (2 * mv))


def radial_roots(k1, k2, mc, mv, gap):
    """Sorted positive roots (infinity means absent) and absolute slope."""
    a = 0.5 / mv - 0.5 / mc
    b = (k1[:, 2] + k2[:, 2]) / mc
    c = gap - np.sum(k1 * k2, axis=1) / mc
    disc = b * b - 4 * a * c
    with np.errstate(all="ignore"):
        slope = np.sqrt(disc)
        h = -0.5 * (b + np.copysign(slope, b))
        roots = np.array([h / a if a != 0 else np.full_like(h, np.inf),
                          c / h])
    roots[~(roots > 0)] = np.inf
    return np.sort(roots, axis=0), np.where(disc > 0, slope, 1.0)


def hole_density(kappa, mv, temp):
    return (4 * np.pi * kappa**2 * (2 * np.pi * mv * temp)**-1.5
            * np.exp(-kappa**2 / (2 * mv * temp)))


def strength(q1_squared, q2_squared, eps, screening=0.0):
    v1 = 4 * np.pi / (eps * (q1_squared + screening))
    v2 = 4 * np.pi / (eps * (q2_squared + screening))
    return v1**2 + v2**2 + (v1 + v2)**2


def line_strength(k1, k2, kappa, eps):
    q1 = np.sum(k1**2, axis=1) + kappa**2 - 2 * kappa * k1[:, 2]
    q2 = np.sum(k2**2, axis=1) + kappa**2 - 2 * kappa * k2[:, 2]
    return strength(q1, q2, eps)


def root_terms(sample, mc, mv, gap, temp, eps=None):
    """Root contributions; eps=None selects a constant unit strength."""
    k1, k2, weight = sample
    roots, slope = radial_roots(k1, k2, mc, mv, gap)
    # Absent or thermally unreachable roots contribute nothing.
    kappa = np.where(roots < 100 * np.sqrt(mv * temp), roots, 0.0)
    terms = weight * hole_density(kappa, mv, temp) / slope
    if eps is not None:
        terms = terms * np.array([line_strength(k1, k2, r, eps)
                                  for r in kappa])
    return terms


def constant_strength_density(mc, mv, gap, temp):
    """One-dimensional chi-squared integral for <delta(mismatch)>."""
    ratio = 1 + mv / mc

    def integrand(y):
        x = (2 * gap / temp + y) / ratio
        return (y**2 * np.exp(-y / 2) / 16 * np.sqrt(x / (2 * np.pi))
                * np.exp(-x / 2) * 2 / (temp * ratio))
    return quad(integrand, 0, 100, epsabs=0, epsrel=1e-10, limit=200)[0]


def collective_samples(mc, mv, gap, temp, power=15, seed=71):
    """Independent parametrisation: solve for the collective radius."""
    y = normal_points(power, seed)
    ratio = 1 + mv / mc
    rho = np.sqrt((2 * gap / temp + np.sum(y**2, axis=1)) / ratio)
    axis0 = np.array([np.sqrt(mc), np.sqrt(mc), -np.sqrt(mv)])
    axis0 /= np.linalg.norm(axis0)
    axis1 = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
    axis2 = np.cross(axis0, axis1)
    radial = np.zeros((len(y), 3))
    radial[:, 2] = rho
    k = [np.sqrt(m * temp) * (axis0[i] * radial + axis1[i] * y[:, :3]
                              + axis2[i] * y[:, 3:])
         for i, m in enumerate((mc, mc, mv))]
    weight = (4 * np.pi * rho * (2 * np.pi)**-1.5
              * np.exp(-rho**2 / 2) / (temp * ratio))
    return k[0], k[1], k[2], weight


def vector_strength(k1, k2, kv, eps, screening=0.0):
    return strength(np.sum((k1 - kv)**2, axis=1),
                    np.sum((k2 - kv)**2, axis=1), eps, screening)


def collective_rate(mc, mv, gap, temp, eps):
    k1, k2, kv, weight = collective_samples(mc, mv, gap, temp)
    return np.pi / 4 * np.mean(weight * vector_strength(k1, k2, kv, eps))


def gaussian(energy, sigma):
    return np.exp(-0.5 * (energy / sigma)**2) / (sigma * np.sqrt(2 * np.pi))


# Spin sum from the antisymmetric amplitude for all spin assignments.
direct, exchange = 0.7 + 0.2j, -0.3 + 0.5j
spin_sum = 0.0
for s1 in (0, 1):
    for s2 in (0, 1):
        for sv in (0, 1):
            for sf in (0, 1):
                amplitude = (direct * (s1 == sv) * (s2 == sf)
                             - exchange * (s1 == sf) * (s2 == sv))
                spin_sum += 0.5 * abs(amplitude)**2
assert np.isclose(spin_sum, abs(direct)**2 + abs(exchange)**2
                  + abs(direct - exchange)**2)

# Root classes: light, equal and heavy hole, in units with gap=temp=mc=1.
print("Model mv/mc; all roots/reference; smallest only/reference")
for mass in (0.4, 1.0, 2.5):
    sample = regular_samples(1.0, mass, 1.0, 1.0, 17, 5)
    terms = root_terms(sample, 1.0, mass, 1.0, 1.0)
    reference = constant_strength_density(1.0, mass, 1.0, 1.0)
    all_ratio = np.mean(terms.sum(axis=0)) / reference
    small_ratio = np.mean(terms[0]) / reference
    print(f"  {mass:.1f}; {all_ratio:.4f}; {small_ratio:.4f}")
    assert abs(all_ratio - 1) < 0.01
    if mass == 0.4:
        assert small_ratio < 0.95
    roots, slope = radial_roots(sample[0], sample[1], 1.0, mass, 1.0)
    for r in roots:
        good = np.isfinite(r) & (r < 10)
        kv = np.zeros((good.sum(), 3))
        kv[:, 2] = r[good]
        residual = mismatch(sample[0][good], sample[1][good], kv,
                            1.0, mass, 1.0)
        assert good.sum() == 0 or np.max(np.abs(residual)) < 1e-9

# Plain sampling of the same light-hole case: tangencies rule its variance.
sample = electron_samples(1.0, 0.4, 1.0, 1.0, 17, 5)
plain = root_terms(sample, 1.0, 0.4, 1.0, 1.0).sum(axis=0)
slope = radial_roots(sample[0], sample[1], 1.0, 0.4, 1.0)[1]
near = slope < 0.1
mean_share = plain[near].sum() / plain.sum()
square_share = np.sum(plain[near]**2) / np.sum(plain**2)
plain_ratio = plain.mean() / constant_strength_density(1.0, 0.4, 1.0, 1.0)
print(f"Plain sampling/reference, mv/mc 0.4: {plain_ratio:.4f}")
print(f"Slope<0.1 share of mean, of squares: {mean_share:.3f}, "
      f"{square_share:.3f}")
assert square_share > 2 * mean_share

# Original nine-dimensional average, with no root solving, in small blocks.
rng = np.random.default_rng(12)
block_means = []
for block in range(10):
    k1, k2, kv = (rng.normal(size=(100000, 3)) * np.sqrt(m)
                  for m in (1.0, 1.0, 0.4))
    block_means.append(np.mean(gaussian(
        mismatch(k1, k2, kv, 1.0, 0.4, 1.0), 0.1)))
nine_ratio = (np.mean(block_means)
              / constant_strength_density(1.0, 0.4, 1.0, 1.0))
print(f"Nine-dimensional broadened/reference: {nine_ratio:.4f}")
assert abs(nine_ratio - 1) < 0.03

# A fixed electron pair with two positive hole roots.
pair1 = np.array([[1.3, 0.0, -1.1]])
pair2 = np.array([[-1.3, 0.0, -1.1]])
pair_roots, pair_slope = radial_roots(pair1, pair2, 1.0, 0.4, 1.0)
pair_terms = hole_density(pair_roots[:, 0], 0.4, 1.0) / pair_slope[0]
pair_exact = pair_terms.sum()
grid = np.linspace(0, 6, 30001)
grid_vectors = np.zeros((len(grid), 3))
grid_vectors[:, 2] = grid


def pair_broadened(gap, sigma):
    """Radial quadrature; the integrand vanishes at both grid ends."""
    delta = mismatch(pair1, pair2, grid_vectors, 1.0, 0.4, gap)
    return np.sum(hole_density(grid, 0.4, 1.0)
                  * gaussian(delta, sigma)) * (grid[1] - grid[0])


print(f"Pair roots (model units): {pair_roots[0,0]:.4f}, "
      f"{pair_roots[1,0]:.4f}; slope {pair_slope[0]:.4f}")
print(f"Pair root terms (model): {pair_terms[0]:.5f}, {pair_terms[1]:.5f}")
pair_errors = []
for sigma in (0.02, 0.01, 0.005):
    pair_errors.append(pair_broadened(1.0, sigma) / pair_exact - 1)
    print(f"  pair width {sigma:.3f} gap: error {pair_errors[-1]:.3e}")
assert abs(pair_errors[1] / pair_errors[2] - 4) < 0.4
assert abs(pair_errors[2]) < 0.005
a_pair = 0.5 / 0.4 - 0.5
b_pair = pair1[0, 2] + pair2[0, 2]
tangent_gap = b_pair**2 / (4 * a_pair) + np.sum(pair1 * pair2)
tangent_growth = (pair_broadened(tangent_gap, 0.0025)
                  / pair_broadened(tangent_gap, 0.01))
print(f"Tangent growth for width/4: {tangent_growth:.4f}")
assert abs(tangent_growth - 2) < 0.06

# GaN-like example: rough typical parameters.
mc, mv, eps, eps_static = 0.2, 1.0, 5.3, 9.5
gap_ev, kelvin, phonon_ev = 3.4, 300.0, 0.09
gap, omega = gap_ev / HARTREE_EV, phonon_ev / HARTREE_EV
temp = const.k * kelvin / HARTREE_J
speed = threshold_velocity(mc, mv, gap)
threshold = gap * mc / (mc + mv)
final_k = (2 * mc + mv) * speed
print(f"GaN-like: gap {gap_ev:.1f} eV, mc {mc:.1f}, mv {mv:.1f}, "
      f"eps {eps:.1f}, {kelvin:.0f} K")
print(f"Thermal energy: {temp*HARTREE_EV*1000:.2f} meV")
print(f"Kinetic threshold: {threshold*HARTREE_EV:.4f} eV")
print(f"Threshold/thermal energy: {threshold/temp:.2f}")
print(f"Final electron energy: {final_k**2/(2*mc)*HARTREE_EV:.3f} eV")
print(f"Threshold k1, |kv|, k' (1/nm): {mc*speed*PER_NM:.3f}, "
      f"{mv*speed*PER_NM:.3f}, {final_k*PER_NM:.3f}")

sample = electron_samples(mc, mv, gap, temp, 15, 8)
density = constant_strength_density(mc, mv, gap, temp)
density_roots = np.mean(root_terms(sample, mc, mv, gap, temp).sum(axis=0))
rate_roots = np.pi / 4 * np.mean(
    root_terms(sample, mc, mv, gap, temp, eps).sum(axis=0))
rate = collective_rate(mc, mv, gap, temp, eps)
print(f"Constant-strength roots/reference: {density_roots/density:.5f}")
print(f"C, hole roots: {rate_roots*TO_CM6_S:.4e} cm^6/s")
print(f"C, collective root: {rate*TO_CM6_S:.4e} cm^6/s")
assert abs(density_roots / density - 1) < 0.015
assert abs(rate_roots / rate - 1) < 0.015

# Narrowing broadening: direct radial quadrature on fixed electron pairs,
# summed in small blocks so that no large table is stored.
small = electron_samples(mc, mv, gap, temp, 10, 19)
kappa = np.linspace(0, 0.45, 2401)
thermal_holes = hole_density(kappa, mv, temp)
widths_mev = (160, 80, 40, 20, 10)
broad_sums = np.zeros(len(widths_mev))
for start in range(0, len(small[0]), 64):
    k1, k2, weight = (part[start:start + 64] for part in small)
    total = k1 + k2
    pair_energy = gap + np.sum(k1**2 + k2**2, axis=1) / (2 * mc)
    final_squared = (np.sum(total[:, :2]**2, axis=1)[:, None]
                     + (total[:, 2, None] - kappa)**2)
    delta = (pair_energy[:, None] + kappa**2 / (2 * mv)
             - final_squared / (2 * mc))
    q1 = np.sum(k1[:, :2]**2, axis=1)[:, None] + (k1[:, 2, None] - kappa)**2
    q2 = np.sum(k2[:, :2]**2, axis=1)[:, None] + (k2[:, 2, None] - kappa)**2
    radial_weight = weight[:, None] * thermal_holes * strength(q1, q2, eps)
    for i, width_mev in enumerate(widths_mev):
        broad_sums[i] += np.sum(radial_weight * gaussian(
            delta, width_mev / 1000 / HARTREE_EV))
broad_rates = (np.pi / 4 * broad_sums * (kappa[1] - kappa[0])
               / len(small[0]))


def subset_rate(shifted_gap):
    return np.pi / 4 * np.mean(root_terms(
        small, mc, mv, shifted_gap, temp, eps).sum(axis=0))


step = 0.005 / HARTREE_EV
sharp = subset_rate(gap)
curvature = (subset_rate(gap + step) - 2 * sharp
             + subset_rate(gap - step)) / step**2
print("Width (meV): relative error; quadratic prediction")
for width_mev, broad in zip(widths_mev, broad_rates):
    sigma = width_mev / 1000 / HARTREE_EV
    error = broad / sharp - 1
    prediction = 0.5 * curvature * sigma**2 / sharp
    print(f"  {width_mev:3d}: {error:.5f}; {prediction:.5f}")
    if width_mev <= 20:
        assert abs(error / prediction - 1) < 0.03
one_percent = np.sqrt(0.02 * sharp / curvature)
print(f"Width for 1% error: {one_percent*HARTREE_EV*1000:.1f} meV")

# Carrier statistics and screening, by reweighting energy-conserving states.
k1, k2, kv, weight = collective_samples(mc, mv, gap, temp)
assert np.max(np.abs(mismatch(k1, k2, kv, mc, mv, gap))) < 1e-11
base = weight * vector_strength(k1, k2, kv, eps)


def occupation_ratio(momentum, mass, carrier_density):
    states = 2 * (mass * temp / (2 * np.pi))**1.5
    reduced = carrier_density / states

    def excess(eta):
        integral = quad(lambda s: 2 * s * s * expit(eta - s * s),
                        0, 10, epsabs=1e-11)[0]
        return 2 / np.sqrt(np.pi) * integral - reduced
    eta = brentq(excess, -20, 20)
    x = np.sum(momentum**2, axis=1) / (2 * mass * temp)
    return expit(eta - x) * np.exp(x) / reduced


fermi_rates = []
for density_cm3 in (1e18, 1e19):
    carriers = density_cm3 * PER_CM3
    factor = (occupation_ratio(k1, mc, carriers)
              * occupation_ratio(k2, mc, carriers)
              * occupation_ratio(kv, mv, carriers))
    fermi_rates.append(np.pi / 4 * np.mean(base * factor))
    nc = 2 * (mc * temp / (2 * np.pi))**1.5
    print(f"n=p={density_cm3:.0e} cm^-3: n/Nc {carriers/nc:.3f}; "
          f"Fermi C/C {fermi_rates[-1]/rate:.3f}")
screening = 8 * np.pi * 1e18 * PER_CM3 / (eps * temp)
screened = np.pi / 4 * np.mean(
    weight * vector_strength(k1, k2, kv, eps, screening))
print(f"Static screening at 1e18 cm^-3: C/C {screened/rate:.4f}")
hot = collective_rate(mc, mv, gap, temp * 400 / kelvin, eps)
shifted = collective_rate(mc, mv, gap - 0.05 / HARTREE_EV, temp, eps)
heavy = collective_rate(mc, 2.0, gap, temp, eps)
print(f"C/C at 400 K: {hot/rate:.2f}")
print(f"C/C for gap lower by 0.05 eV: {shifted/rate:.3f}")
print(f"C/C for hole mass 2: {heavy/rate:.3e}")


# Threshold by direct minimisation, parabolic or Kane conduction band.
def minimum_kinetic(alpha):
    def energy(k):
        parabolic = k * k / (2 * mc)
        return 2 * parabolic / (1 + np.sqrt(1 + 4 * alpha * parabolic))

    def kinetic(k):
        def balance(h):
            return energy(2*k + h) - gap - 2*energy(k) - h*h/(2*mv)
        h = brentq(balance, 0, 0.6)
        return 2 * energy(k) + h * h / (2 * mv)
    return minimize_scalar(kinetic, bounds=(0, 0.12), method="bounded",
                           options={"xatol": 1e-8}).fun


assert abs(minimum_kinetic(0.0) / threshold - 1) < 1e-7
kane = minimum_kinetic((1 - mc)**2 / gap)
print(f"Kane threshold: {kane*HARTREE_EV:.3f} eV")
print(f"Kane exponential factor: {np.exp(-(kane-threshold)/temp):.2e}")
lattice_nm, well_nm = 0.32, 3.0
zone_edge = 2 * np.pi / (np.sqrt(3) * lattice_nm)
print(f"k'/zone edge (a={lattice_nm:.2f} nm): "
      f"{final_k*PER_NM/zone_edge:.3f}")
print(f"{well_nm:.0f} nm well: pi/L over k' = "
      f"{np.pi/well_nm/(final_k*PER_NM):.3f}")
overlap = ((mc + mv) * speed)**2 * (1 / mc - 1) / (2 * gap)
print(f"First-order k.p overlap squared: {overlap:.3f}")

# Polar phonon coupling: relaxation energy of one displaced oscillator.
contrast = 1 / eps - 1 / eps_static
q_test = np.sqrt(2 * mc * gap)
coupling_squared = 2 * np.pi * omega * contrast / q_test**2
volume = coupling_squared / (1.5 * omega**2)
ladder = np.diag(np.sqrt(np.arange(1, 60)), 1)
oscillator = (omega * np.diag(np.arange(60))
              + np.sqrt(coupling_squared / volume) * (ladder + ladder.T))
relaxation = 0.5 * 4 * np.pi * contrast / (q_test**2 * volume)
assert np.isclose(np.linalg.eigvalsh(oscillator)[0], -relaxation, rtol=1e-8)


# Order-of-magnitude phonon-assisted rate for carriers initially at rest,
# in parabolic bands. The strength used, 6 v^2, is an upper bound: direct and
# exchange amplitudes are equal here, so the equal-spin term vanishes and unit
# overlaps give 2 v^2, hence a third of this rate and three times the lifetime.
def phonon_rate(sigma=None):
    boson = 1 / np.expm1(omega / temp)
    result = 0.0
    for sign, occupation in ((1, boson + 1), (-1, boson)):
        final_energy = gap - sign * omega

        def integrand(q):
            g2 = 2 * np.pi * omega * contrast / q**2
            denominator = q**2 / (2 * mv) + sign * omega
            return (q**2 / (2 * np.pi**2) * strength(q**2, q**2, eps)
                    * g2 * occupation / denominator**2)
        if sigma is None:
            q = np.sqrt(2 * mc * final_energy)
            result += integrand(q) * mc / q
        else:
            q = np.linspace(0.1, 0.35, 40001)
            result += np.sum(integrand(q) * gaussian(
                final_energy - q**2 / (2 * mc), sigma)) * (q[1] - q[0])
    return np.pi / 4 * result


assisted = phonon_rate()
assert abs(phonon_rate(2e-4) / assisted - 1) < 1e-3
print(f"Phonon: {phonon_ev*1000:.0f} meV; static eps {eps_static:.1f}")
print(f"Phonon-assisted C estimate: {assisted*TO_CM6_S:.1e} cm^6/s")
print(f"Phonon-assisted/direct: {assisted/rate:.1e}")
direct_life = 1 / (fermi_rates[1] * TO_CM6_S * 1e38)
assisted_life = 1 / (assisted * TO_CM6_S * 1e38)
print(f"Direct lifetime at 1e19 cm^-3: {direct_life:.2e} s")
print(f"Assisted lifetime at 1e19 cm^-3: {assisted_life:.1e} s")
print("all tests passed")
```

Running it gives:

```
Model mv/mc; all roots/reference; smallest only/reference
  0.4; 1.0000; 0.7032
  1.0; 0.9984; 0.9984
  2.5; 1.0000; 0.8982
Plain sampling/reference, mv/mc 0.4: 0.9611
Slope<0.1 share of mean, of squares: 0.052, 0.451
Nine-dimensional broadened/reference: 0.9913
Pair roots (model units): 1.0450, 1.8883; slope 0.6325
Pair root terms (model): 1.39065, 0.20619
  pair width 0.020 gap: error 7.357e-03
  pair width 0.010 gap: error 1.761e-03
  pair width 0.005 gap: error 4.358e-04
Tangent growth for width/4: 1.9915
GaN-like: gap 3.4 eV, mc 0.2, mv 1.0, eps 5.3, 300 K
Thermal energy: 25.85 meV
Kinetic threshold: 0.5667 eV
Threshold/thermal energy: 21.92
Final electron energy: 3.967 eV
Threshold k1, |kv|, k' (1/nm): 0.652, 3.259, 4.563
Constant-strength roots/reference: 0.99999
C, hole roots: 2.2783e-36 cm^6/s
C, collective root: 2.2784e-36 cm^6/s
Width (meV): relative error; quadratic prediction
  160: 0.84131; 0.60830
   80: 0.16439; 0.15207
   40: 0.03876; 0.03802
   20: 0.00955; 0.00950
   10: 0.00238; 0.00238
Width for 1% error: 20.5 meV
n=p=1e+18 cm^-3: n/Nc 0.446; Fermi C/C 1.308
n=p=1e+19 cm^-3: n/Nc 4.455; Fermi C/C 10.042
Static screening at 1e18 cm^-3: C/C 0.9662
C/C at 400 K: 155.03
C/C for gap lower by 0.05 eV: 1.411
C/C for hole mass 2: 9.143e+03
Kane threshold: 1.223 eV
Kane exponential factor: 9.37e-12
k'/zone edge (a=0.32 nm): 0.403
3 nm well: pi/L over k' = 0.229
First-order k.p overlap squared: 0.686
Phonon: 90 meV; static eps 9.5
Phonon-assisted C estimate: 1.1e-30 cm^6/s
Phonon-assisted/direct: 5.0e+05
Direct lifetime at 1e19 cm^-3: 4.37e-04 s
Assisted lifetime at 1e19 cm^-3: 8.8e-09 s
all tests passed
```
